# Negative zero-field exchange in Heitler-London double dots is a variational failure

Two electrons in a real scalar potential, with a spin-independent repulsion and no magnetic field, have a singlet ground state. If the Heitler-London formula for a double quantum dot gives a negative exchange energy at zero field, it has placed its singlet too high. For the soft GaAs model dot treated below, the formula gives $J=-89\ \mu$eV, while diagonalization of the same Hamiltonian gives $J=+139\ \mu$eV. Here

$$J=E_T-E_S ,$$

where $E_S$ and $E_T$ are the lowest singlet and triplet energies.

## Why the belief tempts

The contrary belief has a reasonable basis. The Heitler-London singlet and triplet are legitimate antisymmetric states, and each of their energies is an upper bound to the lowest energy of its spin class. The formula contains a positive one-electron term and a negative Coulomb term. When repulsion is strong, the second wins, and this looks like physics: a triplet keeps its electrons apart. In a magnetic field a triplet can indeed become the ground state.

The flaw is that a difference of two upper bounds is not a bound. If the trial energies exceed the true ones by $\delta_S\ge0$ and $\delta_T\ge0$, then

$$J_{HL}=(E_T+\delta_T)-(E_S+\delta_S)=J+\delta_T-\delta_S. \tag{1}$$

The sign of $J_{HL}$ is guaranteed to match that of $J$ when $|\delta_T-\delta_S|$ is smaller than $|J|$. Otherwise it can be wrong.

## Why the singlet must win

Let lengths be measured in $l_0=\sqrt{\hbar/m\omega_0}$ and energies in $\hbar\omega_0$. The Hamiltonian is

$$H=-\tfrac12\nabla_1^2-\tfrac12\nabla_2^2+U,\qquad U=V(\mathbf r_1)+V(\mathbf r_2)+\frac{\lambda}{r_{12}} .$$

I take $V$ smooth and confining in the plane, so that lowest states exist. The spin singlet is odd under exchange of the spins, so its spatial function is even under exchange of the positions. The triplet's spatial function is odd.

Let $\psi_T$ be the normalized lowest odd function. It can be chosen real because $H$ is real. Its energy is

$$E[\psi]=\int\left(\tfrac12|\nabla\psi|^2+U\psi^2\right)d^4R ,$$

with $\nabla$ the gradient in all four coordinates. Now replace $\psi_T$ by $u=|\psi_T|$. The square is unchanged, and so is the squared gradient except on a set of zero measure. Thus $u$ has energy $E_T$. But $u$ is even under exchange, hence an allowed singlet function, and therefore $E_S\le E_T$.

Equality is impossible. If it held, $u$ would minimize the energy among even functions. An odd variation gives no first-order change, since $H$ conserves exchange parity, so $u$ would be stationary under all variations and would obey

$$\nabla^2u=2(U-E_T)u .$$

Rotating the pair carries $(\mathbf r_1,\mathbf r_2)$ to $(\mathbf r_2,\mathbf r_1)$ without contact. Since $\psi_T$ changes sign along this path, $u$ vanishes at some point away from contact. Around that point take a small ball in which $2(U-E_T)\le K$ with $K>0$. Let $M(\rho)$ be the average of $u$ over the sphere of radius $\rho$. Gauss's theorem in four dimensions gives

$$M'(\rho)\le\frac{K}{\rho^3}\int_0^\rho s^3M(s)\,ds\le\frac{K\rho}{4}\max_{s\le\rho}M(s).$$

Because $M(0)=0$, integration yields $M(\rho)\le(K\rho^2/8)\max_{s\le\rho}M(s)$. For $K\rho^2<8$ this forces $M=0$, and since $u\ge0$, $u$ vanishes throughout the ball. The zero set is therefore open as well as closed. The configuration space without contact points is connected, so $u$ would vanish everywhere, contradicting its normalization. Hence

$$E_S<E_T,\qquad J>0. \tag{2}$$

The conditions matter. In strict one dimension an impenetrable contact would cut configuration space in two, and the last step would fail. With three or more electrons, two must share a spin projection, so a spatial function even under every exchange is not allowed. With a magnetic field the kinetic energy also depends on the phase of $\psi$, which $|\psi|$ discards.

Small lattices illustrate the last condition. There, replacing $\psi$ by $|\psi|$ cannot raise the energy if every hopping amplitude is real and negative. Twenty $3\times4$ lattices of this kind, with random site energies and random pair energies, all had the symmetric state lowest, by at least 0.33 of the hopping energy. On a six-site ring with an on-site repulsion of four hopping energies, the symmetric state lies lower by 0.68 without flux. Half a flux quantum through the ring reverses the order, and the antisymmetric state then lies lower by 0.29.

## Deriving the formula that goes negative

Take the quartic double dot

$$V=\frac{(x^2-d^2)^2}{8d^2}+\frac{y^2}{2},\qquad d=\frac a{l_0},$$

whose minima lie at $x=\pm d$. The Heitler-London orbitals are the ground states of the harmonic wells fitted there,

$$\varphi_\pm=\pi^{-1/2}e^{-[(x\mp d)^2+y^2]/2}.$$

Their product is $\varphi_+\varphi_-=\pi^{-1}e^{-d^2}e^{-x^2-y^2}$, so their overlap is $S=e^{-d^2}$.

Let $A=\langle+-|H|+-\rangle$ and $B=\langle+-|H|-+\rangle$. The even and odd combinations have energies $(A\pm B)/(1\pm S^2)$, and hence

$$J_{HL}=\frac{(A-B)(1+S^2)-(A+B)(1-S^2)}{1-S^4}
=\frac{2S^2}{1-S^4}\left(A-\frac B{S^2}\right).$$

The prefactor is $2/(S^{-2}-S^2)=1/\sinh(2d^2)$.

For the one-electron part, let $h_s=\langle+|h|+\rangle$ and $h_x=\langle+|h|-\rangle/S$, where $h=-\frac12\nabla^2+V$. Their contributions to $A$ and $B/S^2$ are $2h_s$ and $2h_x$. The $y$ motion gives $\frac12$ in both and cancels. The kinetic energy along $x$ is

$$\tfrac12\langle (x-d)^2\rangle_+=\tfrac14,\qquad
\tfrac12\langle(x-d)(x+d)\rangle_0=\tfrac14-\tfrac{d^2}2,$$

where the subscript 0 denotes the Gaussian weight centred at $x=0$ that comes from the orbital product. Both weights have variance $\frac12$ and fourth central moment $\frac34$.

For the potential in $h_s$, put $x=d+v$. Then $(x^2-d^2)^2=4d^2v^2+4dv^3+v^4$, whose average is $2d^2+\frac34$. In $h_x$ the average is $\langle x^4\rangle-2d^2\langle x^2\rangle+d^4=\frac34-d^2+d^4$. After division by $8d^2$ their difference is $\frac38-\frac{d^2}8$. Adding the kinetic difference $\frac{d^2}2$,

$$2(h_s-h_x)=2\left(\frac38+\frac{3d^2}8\right)=\frac34(1+d^2).$$

For the direct Coulomb energy, the separation of the electrons has a Gaussian distribution of unit variance along each axis, centred at $(2d,0)$. The area element $r\,dr\,d\phi$ cancels the $1/r$:

$$\left\langle\frac1r\right\rangle=\frac{e^{-2d^2}}{2\pi}\int_0^{2\pi}d\phi\int_0^\infty dr\,e^{-r^2/2+2dr\cos\phi}.$$

Changing $\phi$ to $\phi+\pi$ is equivalent to changing the sign of $r$, so the radial integral may be replaced by half the integral over the whole line, which is $\frac12\sqrt{2\pi}\,e^{2d^2\cos^2\phi}$. With $2\cos^2\phi=1+\cos2\phi$, the angular integral gives $2\pi e^{d^2}I_0(d^2)$, where $I_0$ is the modified Bessel function. Thus

$$\left\langle\frac1r\right\rangle=\sqrt{\frac\pi2}\,e^{-d^2}I_0(d^2).$$

The exchange integral contains the product $\varphi_+\varphi_-$ twice. It is $S^2$ times the same average with both distributions centred at the origin, or $S^2\lambda\sqrt{\pi/2}$. With $c=\lambda\sqrt{\pi/2}$, the result is

$$J_{HL}=\frac{c\,[e^{-d^2}I_0(d^2)-1]+\frac34(1+d^2)}{\sinh(2d^2)}. \tag{3}$$

It is negative when

$$c>\frac{3(1+d^2)}{4[1-e^{-d^2}I_0(d^2)]}. \tag{4}$$

At small $d$ the right side grows as $3/(4d^2)$, and at large $d$ as $3d^2/4$. Between these limits it has a minimum of 2.81 at $d=0.985$. A larger $c$ therefore opens a finite window of separations with the wrong sign.

## The number

Take $m=0.067\,m_e$, relative permittivity 12.9, $\hbar\omega_0=1.5$ meV and $a=30$ nm. Then $l_0=27.54$ nm, $d=1.0895$, $\lambda=2.703$ and $c=3.387$. Formula (3) gives

$$J_{HL}=\frac{1.6403-1.9562}{5.3237}\times1500\ \mu\text{eV}=-89\ \mu\text{eV}.$$

The full model was diagonalized in centre-of-mass and relative coordinates, with radial functions that can form the Coulomb cusp. It gives $E_S=4.990$ meV and $E_T=5.130$ meV, so $J=139\ \mu$eV. Reducing the basis changed this by less than $0.01\ \mu$eV.

Relative to these energies, the Heitler-London singlet is too high by $433\ \mu$eV and the triplet by $205\ \mu$eV. Equation (1) then reads

$$139+205-433=-89\ \mu\text{eV}.$$

The Coulomb energy more than accounts for the imbalance between these errors. It is 2.396 meV in the Heitler-London singlet against 1.911 meV in the diagonalized one, an excess of 0.485 meV. For the triplet the excess is 0.115 meV. The two excesses differ by 0.370 meV, while the total errors differ by 0.228 meV; the one-electron energies offset the remaining 0.142 meV. The triplet function vanishes at contact by symmetry. The Heitler-London singlet does not, and with its orbitals fixed it has no freedom to reduce its amplitude there. Separations below $l_0$ contribute 0.549 meV to its Coulomb excess, more than the net 0.485 meV. Optimizing the orbital centres separately for each state leaves $J=-77\ \mu$eV; optimizing the widths as well gives $J=+46\ \mu$eV, the right sign but a third of the value.

Other separations, with all other parameters fixed, give:

| $a$ (nm) | $J_{HL}$ ($\mu$eV) | $J$, diagonalized ($\mu$eV) |
|---:|---:|---:|
| 20 | −120.6 | 459.3 |
| 30 | −89.0 | 139.3 |
| 40 | −1.9 | 40.5 |
| 50 | 2.5 | 10.5 |

The window of negative $J_{HL}$ runs from 17.9 to 40.9 nm. The last row is a warning against using the sign as a certificate of quality: at 50 nm the sign is right, but the value is about four times too small.

## A singlet below the Heitler-London triplet

The failure can also be exposed without a large basis. Write $x=x_1-x_2$ and $X=(x_1+x_2)/2$, and similarly for $y$ and $Y$. Then

$$\tfrac12[(x_1-d)^2+(x_2+d)^2]=X^2+\tfrac{x^2}4-xd+d^2 .$$

Both Heitler-London functions therefore share the factor $e^{-X^2-Y^2-r^2/4}$. The singlet multiplies it by $\cosh(xd)$ and the triplet by $\sinh(xd)$. Consider the singlet factors

$$q_\eta=\sqrt{\sinh^2(xd)+\eta^2},\qquad0\le\eta\le1.$$

At $\eta=1$ this is the Heitler-London singlet. At $\eta=0$ it is the absolute value of the triplet factor, with exactly the triplet's energy.

For small $\eta$ the kink at $x=0$ is rounded. The relative kinetic energy is $\int|\nabla\chi|^2$ with $\chi=e^{-r^2/4}q_\eta$, and

$$(\partial_x\chi)^2=e^{-r^2/2}\left(q_\eta'^2-xq_\eta q_\eta'+\tfrac{x^2}4q_\eta^2\right).$$

The product $q_\eta q_\eta'$ does not depend on $\eta$, while $q_\eta^2$ changes by $\eta^2$. The first term falls by $d^2\cosh^2(xd)\,\eta^2/[\sinh^2(xd)+\eta^2]$. Near $x=0$ its integral is, to leading order,

$$\int_{-\infty}^{\infty}\frac{d^2\eta^2}{d^2x^2+\eta^2}\,dx=\pi d\,\eta .$$

The potential energy and the norm change only as $\eta^2$, because $1/r$ is integrable in the plane. The norm at $\eta=0$ is

$$\int e^{-x^2/2}\sinh^2(xd)\,dx=\frac{\sqrt{2\pi}}2(e^{2d^2}-1),$$

with the common $y$ factor cancelled. Hence

$$\left.\frac{dE}{d\eta}\right|_{\eta=0}=-\frac{\sqrt{2\pi}\,d}{e^{2d^2}-1}<0. \tag{5}$$

For the example the slope is $-0.280\,\hbar\omega_0$, and numerical integration agrees. So whenever formula (3) declares the triplet lower, this family contains a singlet lower still. Its best member, at $\eta=0.39$, lies $82\ \mu$eV below the Heitler-London triplet. That number compares an improved singlet with an unimproved triplet, so it establishes the order of these trial states and is not an estimate of $J$.

Adding doubly occupied dots to the singlet, the Hund-Mulliken treatment, is a less effective cure here. It lowers the singlet by $25\ \mu$eV and leaves $J=-64\ \mu$eV. Diagonalization within two fixed orbitals can thus retain the wrong sign.

## What this means for a real dot

The parameters are rough values for a soft GaAs dot. Since $c\propto\omega_0^{-1/2}$ at fixed mass and permittivity, the failure requires $\hbar\omega_0$ below 2.18 meV in this strictly two-dimensional model. The example's barrier is just 0.22 meV, less than the harmonic zero-point energy of 0.75 meV along $x$, so this is closer to one elongated dot than to two well-separated ones.

Real wells have thickness. For a 15 nm well, a softened repulsion with an rms vertical separation $s=3.83$ nm changes the diagonalized $J$ from 139 to $148\ \mu$eV, but moves $J_{HL}$ from $-89$ to $-2\ \mu$eV. This sensitivity comes from contact. Softening removes $\int(1/r-1/\sqrt{r^2+s^2})\,d^2r=2\pi s$ from the repulsion, weighted to leading order by the probability density at $r=0$. With $s$ in units of $l_0$, the exchange term divided by $S^2$ falls by $\lambda s$ and the direct term by $\lambda sS^2$. The predicted shift $\lambda s(1-S^2)/\sinh(2d^2)$ is $96\ \mu$eV, close to the computed $87\ \mu$eV. The rms separation overstates the softening, because the short-range loss depends on the mean separation, 3.10 nm here. Averaging the repulsion over the ground-state density of a hard-walled well gives $J_{HL}=-20\ \mu$eV and $J=146\ \mu$eV. Thicker layers can remove the wrong sign. With barriers of 0.25 eV the same well gives $J_{HL}=-6\ \mu$eV. A heterojunction layer with a Fang-Howard density at $2\times10^{11}$ cm$^{-2}$, whose mean vertical separation is 8.65 nm, gives $J_{HL}=+67\ \mu$eV against a diagonalized $169\ \mu$eV, and $J_{HL}$ stays positive for $a$ from 14 to 49 nm. The value is still poor there, but the sign is right. A metal gate 100 nm away, modelled by image charges, changes the diagonalized $J$ only to $142.5\ \mu$eV. Both changes keep the interaction real and scalar, so result (2) still applies. A different trap shape would change the value of $J$ by an amount not calculated here, but not its sign.

Spin-orbit coupling and nuclear fields lie outside the proof. For a rough spin-orbit length of 3 $\mu$m, the ratio $2a/l_{so}$ is 0.02, suggesting an effect of at most a few per cent of $J$. A rough nuclear field of 2 mT, with $|g|=0.44$, corresponds to $0.05\ \mu$eV. Neither estimate approaches $139\ \mu$eV, though the nuclear field matters once $J$ is tuned down to its scale. Nonparabolicity raises the in-plane mass by about 3 per cent in a two-band estimate for a hard-walled 15 nm well. At 0.1 K, $k_BT=8.6\ \mu$eV: the example would be mostly in its singlet, whereas at $a=50$ nm the triplets would be appreciably populated although the ground state remains a singlet.

A negative $J$ computed at zero field for two electrons under these conditions is therefore a reason to enlarge the singlet's variational space. In a magnetic field the same sign may be real, but a formula that already fails at zero field cannot be trusted to locate the crossing.

## Numbers as computed

```
mass 0.067 m_e, permittivity 12.9, hbar w0 1.5 meV
half separation a = 30 nm, l0 = 27.54 nm, d = 1.0895
lambda = 2.7026, c = 3.3872, overlap S = 0.3051
barrier height = 0.223 meV
lattices: smallest E_anti-E_sym of 20 = 3.37e-01 hopping
ring, no flux:   E_anti-E_sym = 0.6845 hopping
ring, half flux: E_anti-E_sym = -0.2902 hopping
HL one-electron term 3(1+d^2)/4 = 1.6403 hbar w0
HL Coulomb term = -1.9562 hbar w0
sinh(2 d^2) = 5.3237
E_S: HL 5.4237, full 4.9903 meV
E_T: HL 5.3347, full 5.1296 meV
HL error: singlet 433.4, triplet 205.1 ueV
J Heitler-London  = -89.0 ueV
J Hund-Mulliken   = -63.8 ueV
J eta family      = 81.5 ueV at eta = 0.386
J diagonalization = 139.3 ueV
slope dE/d eta at 0: formula -0.2804, numeric -0.2800 hbar w0
Coulomb energy S: HL 2.396, full 1.911 meV
Coulomb energy T: HL 1.845, full 1.730 meV
smallest c with J_HL < 0: 2.8070 at d = 0.9850
J_HL < 0 possible below hbar w0 = 2.184 meV
J_HL < 0 for a from 17.9 to 40.9 nm
a (nm), J_HL (ueV), J full (ueV), basis change (ueV)
  20  -120.55  459.32  0.0100
  30  -89.03  139.27  0.0048
  40  -1.89  40.46  0.0127
  50  2.53  10.52  0.0116
well width 15 nm, rms z separation 3.83 nm:
  J_HL -2.0, J full 147.9 ueV
metal gate at 100 nm:
  J_HL -85.0, J full 142.5 ueV
spin-orbit length 3 um (rough): 2a/l = 0.020
  its square = 4.0e-04
nuclear field 2 mT (rough), |g| 0.44: 0.051 ueV
well energy 24.9 meV / gap 1.5 eV = 0.0166
kT at 0.1 K = 8.62 ueV
```
